**Localization cost against lattice relaxation for holes and electrons**

The program tests the one-site energy $B-E_R$, where $B$ is the localization cost measured from the band edge and $E_R$ is the lattice relaxation energy. It uses a simple cubic model with local and polar coupling, in which the two carriers differ only in hopping. Assertions compare the lattice elimination with direct minimization, the lattice Green function with zone sums, and the neighbour-tail formula with a full minimization of the hole energy. The second-order polaron energy is also compared with exact diagonalization of a two-site model in a truncated phonon basis. With $E_R=1.743$ eV for both carriers, the hole settles at $-0.894$ eV on about one site, while the electron spreads over the whole box. Making the electron's relaxation terms six times larger traps it as well. For local coupling alone, the compact state crosses the band edge at $E_R/B=0.901$. All inputs are round model parameters, so the energies are not predictions for beta-Ga2O3.

## Program and output

```python
"""
Result under test: a compact carrier has energy B - E_R relative to its band
edge. B is the localization cost, E_R the lattice relaxation energy. With equal
lattice coupling, a narrow band self-traps while a dispersive band does not.

Model: simple cubic lattice, hopping t, spacing a, kinetic energy t*lambda_q,
lambda_q = 2*sum(1-cos(q_i*a)). The lattice-mediated attraction is
V(q) = 2*E_S + A/lambda_q, with local relaxation E_S and polar strength A.
G(s) is the Brillouin-zone average of 1/(lambda_q+s).
Energies are in eV and lengths in angstrom. Holes use inverted band energies.
Trapped states have a classical lattice; mobile polarons use second order in
the coupling to phonons of one energy.
"""
import numpy as np
from scipy import constants
from scipy.fft import rfftn, irfftn
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import ive

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10

# Round model inputs; only hopping differs between the two carriers.
spacing = 3.0
eps_fast, eps_static = 4.0, 10.0
local_relax = 0.6
phonon = 0.05
hop_hole, hop_electron = 0.15, 1.5


def green(s):
    """Infinite-lattice average of 1/(lambda+s), by a Bessel integral."""
    def integrand(u):
        return np.exp(-s * u) * ive(0, 2 * u) ** 3
    cut = 1000.0
    value = quad(integrand, 0, 10, epsabs=1e-10, limit=200)[0]
    value += quad(integrand, 10, cut, epsabs=1e-10, limit=200)[0]
    if s == 0:
        value += 2 / ((4 * np.pi) ** 1.5 * np.sqrt(cut))
    return value


def zone_lambda(n):
    """Lambda on a midpoint grid that avoids zero wavevector."""
    q = 2 * np.pi * (np.arange(n) + 0.5) / n
    c = 2 * (1 - np.cos(q))
    return c[:, None, None] + c[None, :, None] + c[None, None, :]


G0 = green(0.0)
kappa = 1 / eps_fast - 1 / eps_static
polar = 4 * np.pi * kappa * HARTREE * BOHR / spacing
polar_relax = polar * G0 / 2
total_relax = local_relax + polar_relax


def settle(t, onsite, polar_strength, steps, n=16):
    """Minimize the carrier-lattice energy from a one-site start.

    Returns energy and participation number. The energy includes the
    finite-box correction appropriate to a localized state.
    """
    q = 2 * np.pi * np.arange(n) / n
    c = 2 * (1 - np.cos(q))
    lam = (c[:, None, None] + c[None, :, None]
           + c[None, None, :n // 2 + 1])
    kernel = np.full(lam.shape, 2.0 * onsite)
    nonzero = lam > 1e-12
    kernel[nonzero] += polar_strength / lam[nonzero]
    shape = (n, n, n)
    psi = np.zeros(shape)
    psi[0, 0, 0] = 1.0
    v_infinite = 2 * onsite + polar_strength * G0
    step = 1 / (12 * t + v_infinite)

    def parts(wave):
        kinetic_wave = irfftn(t * lam * rfftn(wave), s=shape)
        well = irfftn(kernel * rfftn(wave ** 2), s=shape)
        return kinetic_wave, well

    for _ in range(steps):
        kinetic_wave, well = parts(psi)
        psi = psi - step * (kinetic_wave - well * psi)
        psi /= np.sqrt(np.sum(psi ** 2))
    kinetic_wave, well = parts(psi)
    density = psi ** 2
    energy = np.sum(psi * kinetic_wave) - 0.5 * np.sum(density * well)
    v_box = irfftn(kernel, s=shape)[0, 0, 0]
    energy -= 0.5 * (v_infinite - v_box)
    return energy, 1 / np.sum(density ** 2)


# Lattice elimination: direct minimization for both signs of the carrier.
sites = 8
right = np.roll(np.eye(sites), 1, axis=1)
left = right.T
stiffness = 4 * np.eye(sites) - right - left
coupling = 0.7 * (right - left)
rng = np.random.default_rng(4)
density = rng.random(sites)
density /= density.sum()
attraction = coupling @ np.linalg.inv(stiffness) @ coupling.T
expected = -0.5 * density @ attraction @ density
for charge_sign in (-1, 1):
    force = charge_sign * coupling.T @ density
    found = minimize(lambda x: 0.5 * x @ stiffness @ x - force @ x,
                     np.zeros(sites), method="BFGS")
    assert abs(found.fun - expected) < 1e-7

# Lattice Green function: Bessel integral against extrapolated zone sums.
lam32, lam64 = zone_lambda(32), zone_lambda(64)
G0_grid = 2 * np.mean(1 / lam64) - np.mean(1 / lam32)
assert abs(G0_grid - G0) < 2e-4

# Long-range limit of the polar kernel: kappa/r at a distance of 6 spacings.
def distant_integrand(u):
    return ive(0, 2 * u) ** 2 * ive(6, 2 * u)
distant = quad(distant_integrand, 0, 20, limit=200)[0]
distant += quad(distant_integrand, 20, 2000, limit=200)[0]
distant += 2 / ((4 * np.pi) ** 1.5 * np.sqrt(2000.0))
coulomb = kappa * HARTREE * BOHR / (6 * spacing)
assert abs(polar * distant / coulomb - 1) < 0.03

# Effective mass from finite-difference curvature of the band.
def mass_from_band(t):
    dq = 1e-3 / spacing
    curvature = 2 * (2 * t * (1 - np.cos(dq * spacing))) / dq ** 2
    return HARTREE * BOHR ** 2 / curvature
mass_hole = mass_from_band(hop_hole)
mass_electron = mass_from_band(hop_electron)
cost_hole, cost_electron = 6 * hop_hole, 6 * hop_electron
for mass, cost in ((mass_hole, cost_hole), (mass_electron, cost_electron)):
    from_mass = 3 * HARTREE * BOHR ** 2 / (mass * spacing ** 2)
    assert abs(from_mass / cost - 1) < 1e-5

# Two valence bands: cost from the projected spectrum, not total width.
grid = 2 * np.pi * np.arange(16) / 16
kx, ky, kz = np.meshgrid(grid, grid, grid, indexing="ij")
cosines = np.cos(kx) + np.cos(ky) + np.cos(kz)
matrix = np.zeros(kx.shape + (2, 2))
matrix[..., 0, 0] = 2 * hop_hole * cosines
matrix[..., 1, 1] = -5 + cosines
matrix[..., 0, 1] = matrix[..., 1, 0] = 0.5 * np.sin(kx)
levels, vectors = np.linalg.eigh(matrix)
weights = vectors[..., 0, :] ** 2
projected_cost = levels.max() - np.mean(np.sum(weights * levels, axis=-1))
valence_width = levels.max() - levels.min()
assert abs(projected_cost - cost_hole) < 1e-8
assert valence_width / 2 > 3 * projected_cost

# One-site energies from the lattice functional.
site_hole = settle(hop_hole, local_relax, polar, 0)[0]
site_electron = settle(hop_electron, local_relax, polar, 0)[0]
assert abs(site_hole - (cost_hole - total_relax)) < 1e-8
assert abs(site_electron - (cost_electron - total_relax)) < 1e-8

# Full minimization: same lattice coupling, different band dispersion.
trapped_hole, sites_hole = settle(hop_hole, local_relax, polar, 500)
smaller_box = settle(hop_hole, local_relax, polar, 500, n=12)[0]
tail_gain = 6 * hop_hole ** 2 / (2 * local_relax + polar / 6)
tail_formula = cost_hole - total_relax - tail_gain
assert abs(trapped_hole - tail_formula) < 0.006
assert abs(trapped_hole - smaller_box) < 0.004
assert sites_hole < 1.2
_, sites_electron = settle(hop_electron, local_relax, polar, 3000)
assert sites_electron > 0.95 * 16 ** 3

# Strengthening the same coupling can trap even the dispersive carrier.
needed_factor = cost_electron / total_relax
test_factor = 6.0
strong_energy, strong_sites = settle(
    hop_electron, test_factor * local_relax, test_factor * polar, 800)
assert strong_energy < 0 and strong_sites < 2

# Local coupling: threshold found by full minimization, in units of B.
def local_energy(ratio):
    energy, occupied = settle(1 / 6, ratio, 0.0, 500, n=10)
    assert occupied < 2
    return energy
threshold = brentq(local_energy, 0.88, 1.0, xtol=1e-5)
threshold_formula = (1 + np.sqrt(2 / 3)) / 2
no_trap_bound = 1 / (6 * G0)
assert abs(threshold - threshold_formula) < 0.015
assert no_trap_bound < threshold < 1

# Explicit trial waves test the inequality behind the no-trapping bound.
ratios = []
x = np.arange(-20, 21)
for decay in np.linspace(0.8, 4.0, 60):
    wave = np.exp(-decay * np.abs(x))
    wave /= np.sqrt(np.sum(wave ** 2))
    kinetic_over_cost = 1 - np.sum(wave[:-1] * wave[1:])
    ratios.append(np.sum(wave ** 4) ** 3 / kinetic_over_cost)
best_trial = max(ratios)
assert 1 < best_trial < 6 * G0
assert best_trial <= 1 / threshold + 1e-3

# Second-order polaron energy against exact two-site diagonalization.
levels_per_site = 9
lower = np.diag(np.sqrt(np.arange(1, levels_per_site)), 1)
unit = np.eye(levels_per_site)
number = lower.T @ lower
position = lower + lower.T
hop2, omega2, g2 = 0.7, 1.0, 0.1
first, second = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
flip = np.array([[0.0, 1.0], [1.0, 0.0]])
h2 = -hop2 * np.kron(flip, np.kron(unit, unit))
h2 += omega2 * np.kron(np.eye(2), np.kron(number, unit)
                       + np.kron(unit, number))
h2 += g2 * np.kron(first, np.kron(position, unit))
h2 += g2 * np.kron(second, np.kron(unit, position))
exact_shift = np.linalg.eigvalsh(h2)[0] + hop2
relax2 = g2 ** 2 / omega2
second_order = -relax2 * np.mean(
    [omega2 / (omega2 + band) for band in (0.0, 2 * hop2)])
assert abs(exact_shift - second_order) < 1e-4


# Mobile polaron: Green-function formula against direct zone summation.
def mobile_energy(t):
    s = phonon / t
    gs = green(s)
    return -local_relax * s * gs - 0.5 * polar * (G0 - gs)


def mobile_zone_sum(t):
    sums = []
    for lam in (lam32, lam64):
        kernel = 2 * local_relax + polar / lam
        sums.append(-0.5 * np.mean(kernel * phonon / (phonon + t * lam)))
    return 2 * sums[1] - sums[0]


mobile_hole = mobile_energy(hop_hole)
mobile_electron = mobile_energy(hop_electron)
# The tolerance covers the remaining error of the extrapolated zone sums.
assert abs(mobile_hole - mobile_zone_sum(hop_hole)) < 0.003
assert abs(mobile_electron - mobile_zone_sum(hop_electron)) < 0.003
assert trapped_hole < mobile_hole
assert site_electron > mobile_electron

print("MODEL INPUTS")
print(f"lattice spacing = {spacing:.2f} angstrom")
print(f"high-frequency dielectric constant = {eps_fast:.1f}")
print(f"static dielectric constant = {eps_static:.1f}")
print(f"local relaxation E_S = {local_relax:.3f} eV")
print(f"phonon energy = {phonon:.3f} eV")
print(f"hole hopping = {hop_hole:.3f} eV")
print(f"electron hopping = {hop_electron:.3f} eV")
print("COSTS AND RELAXATION")
print(f"hole band mass = {mass_hole:.3f} electron masses")
print(f"electron band mass = {mass_electron:.3f} electron masses")
print(f"hole localization cost B = {cost_hole:.3f} eV")
print(f"electron localization cost B = {cost_electron:.3f} eV")
print(f"dielectric difference 1/eps_inf-1/eps_0 = {kappa:.3f}")
print(f"lattice Green function G(0) = {G0:.5f}")
print(f"polar strength A = {polar:.3f} eV")
print(f"polar relaxation = {polar_relax:.3f} eV")
print(f"total relaxation E_R = {total_relax:.3f} eV")
print("TWO-VALENCE-BAND ILLUSTRATION")
print(f"total valence width = {valence_width:.3f} eV")
print(f"half total valence width = {valence_width / 2:.3f} eV")
print(f"projected hole cost = {projected_cost:.3f} eV")
print("ENERGIES RELATIVE TO EACH BAND EDGE")
print(f"one-site hole = {site_hole:.3f} eV")
print(f"one-site electron = {site_electron:.3f} eV")
print(f"hole gain from neighbour tails, formula = {tail_gain:.3f} eV")
print(f"trapped hole, tail formula = {tail_formula:.3f} eV")
print(f"trapped hole, full minimization = {trapped_hole:.3f} eV")
print(f"trapped hole, full minimization = "
      f"{trapped_hole / HARTREE:.5f} hartree")
print(f"mobile hole polaron, second order = {mobile_hole:.3f} eV")
print(f"mobile electron polaron, second order = {mobile_electron:.3f} eV")
print(f"hole trapping advantage over mobile polaron = "
      f"{mobile_hole - trapped_hole:.3f} eV")
print(f"one-site electron disadvantage to mobile polaron = "
      f"{site_electron - mobile_electron:.3f} eV")
print("SPREADING AND COUPLING CHECK")
print(f"sites in minimization box = {16 ** 3}")
print(f"hole participation number = {sites_hole:.3f} sites")
print(f"electron participation number = {sites_electron:.1f} sites")
print(f"electron relaxation factor for one-site break-even = "
      f"{needed_factor:.2f}")
print(f"electron relaxation factor tested = {test_factor:.1f}")
print(f"strongly coupled electron energy = {strong_energy:.3f} eV")
print(f"strongly coupled electron participation = {strong_sites:.3f} sites")
print("LOCAL-COUPLING THRESHOLDS IN E_R/B")
print(f"no trapping below = {no_trap_bound:.4f}")
print(f"threshold, full minimization = {threshold:.4f}")
print(f"threshold, neighbour-tail formula = {threshold_formula:.4f}")
print("verified")
```

Running it gives:

```
MODEL INPUTS
lattice spacing = 3.00 angstrom
high-frequency dielectric constant = 4.0
static dielectric constant = 10.0
local relaxation E_S = 0.600 eV
phonon energy = 0.050 eV
hole hopping = 0.150 eV
electron hopping = 1.500 eV
COSTS AND RELAXATION
hole band mass = 2.822 electron masses
electron band mass = 0.282 electron masses
hole localization cost B = 0.900 eV
electron localization cost B = 9.000 eV
dielectric difference 1/eps_inf-1/eps_0 = 0.150
lattice Green function G(0) = 0.25273
polar strength A = 9.048 eV
polar relaxation = 1.143 eV
total relaxation E_R = 1.743 eV
TWO-VALENCE-BAND ILLUSTRATION
total valence width = 8.900 eV
half total valence width = 4.450 eV
projected hole cost = 0.900 eV
ENERGIES RELATIVE TO EACH BAND EDGE
one-site hole = -0.843 eV
one-site electron = 7.257 eV
hole gain from neighbour tails, formula = 0.050 eV
trapped hole, tail formula = -0.893 eV
trapped hole, full minimization = -0.894 eV
trapped hole, full minimization = -0.03285 hartree
mobile hole polaron, second order = -0.258 eV
mobile electron polaron, second order = -0.072 eV
hole trapping advantage over mobile polaron = 0.636 eV
one-site electron disadvantage to mobile polaron = 7.329 eV
SPREADING AND COUPLING CHECK
sites in minimization box = 4096
hole participation number = 1.040 sites
electron participation number = 4096.0 sites
electron relaxation factor for one-site break-even = 5.16
electron relaxation factor tested = 6.0
strongly coupled electron energy = -2.335 eV
strongly coupled electron participation = 1.135 sites
LOCAL-COUPLING THRESHOLDS IN E_R/B
no trapping below = 0.6595
threshold, full minimization = 0.9013
threshold, neighbour-tail formula = 0.9082
verified
```
